# Upper Bound on Mean Particles per Wafer from Zero Counts: verification in Python

```python
"""
Result under test: if n_wafers independent Poisson counts with common mean lam
are all zero, the one-sided upper confidence bound on lam is
    bound = -ln(alpha) / n_wafers,   confidence = 1 - alpha.
lam    : mean number of counted particles per wafer (inspected area)
alpha  : largest allowed probability that the bound lies below the true mean
eta    : probability that a particle present is counted
shape  : shape of a gamma factor (mean 1) that varies the Poisson mean
The program also tests coverage, optimality, priors and neglected effects.
"""
import math
import numpy as np
from scipy import integrate, optimize, special, stats

n_wafers = 10
alpha = 0.05
bound = -math.log(alpha) / n_wafers

# The total of ten wafers, built by repeated convolution, is Poisson.
trial_mean = 0.3
single = stats.poisson.pmf(np.arange(41), trial_mean)
total = np.array([1.0])
for _ in range(n_wafers):
    total = np.convolve(total, single)[:41]
expected = stats.poisson.pmf(np.arange(41), n_wafers * trial_mean)
assert np.max(np.abs(total - expected)) < 1e-13

# Simulated inspections at the bound: all wafers clean in a fraction alpha.
rng = np.random.default_rng(12345)
n_trials = 200000
counts = rng.poisson(bound, size=(n_trials, n_wafers))
clean_fraction = np.mean(counts.sum(axis=1) == 0)
sampling_error = math.sqrt(alpha * (1 - alpha) / n_trials)
assert abs(clean_fraction - alpha) < 5 * sampling_error

# The cumulative probability falls with the mean at the stated rate.
step = 1e-5
for s in range(5):
    for m in (0.5, 3.0, 7.0):
        slope = (stats.poisson.cdf(s, m + step)
                 - stats.poisson.cdf(s, m - step)) / (2 * step)
        assert abs(slope + math.exp(-m) * m**s / math.factorial(s)) < 1e-8

# Bounds for every total count, from direct solution of the definition.
totals = np.arange(81)
bounds = np.array([
    optimize.brentq(lambda u, s=s: stats.poisson.cdf(s, n_wafers * u) - alpha,
                    1e-9, 20.0, xtol=1e-13) for s in totals])
assert abs(bounds[0] - bound) < 1e-10


def coverage(lam, table):
    """Probability that the tabulated bound is not below the true mean."""
    missed = table < lam
    return 1 - stats.poisson.pmf(totals[missed], n_wafers * lam).sum()


# Coverage over a grid and just above each jump, where it is lowest.
means = np.concatenate([np.linspace(0.001, 2.0, 1500),
                        bounds[:10] * (1 + 1e-8)])
lowest_coverage = min(coverage(lam, bounds) for lam in means)
assert lowest_coverage > 1 - alpha - 1e-9
assert lowest_coverage < 1 - alpha + 1e-6

# A bound lowered by ten percent at zero count must lose the coverage.
lowered = bounds.copy()
lowered[0] = 0.9 * bound
lowered_coverage = coverage(lowered[0] * (1 + 1e-8), lowered)
assert lowered_coverage < 1 - alpha - 0.01

# Bayesian bounds: flat prior and prior proportional to lam**(-1/2).
flat_probability = integrate.quad(
    lambda x: n_wafers * math.exp(-n_wafers * x), 0, bound)[0]
assert abs(flat_probability - (1 - alpha)) < 1e-10
root_prior_bound = special.erfinv(1 - alpha)**2 / n_wafers


def root_prior_weight(upper):
    """Integral of lam**(-1/2) exp(-n lam) with an algebraic end weight."""
    return integrate.quad(lambda x: math.exp(-n_wafers * x), 0, upper,
                          weight='alg', wvar=(-0.5, 0))[0]


root_prior_probability = root_prior_weight(root_prior_bound) / root_prior_weight(5.0)
assert abs(root_prior_probability - (1 - alpha)) < 1e-7

# Number of clean wafers needed for a target, by search and by formula.
target = 0.1
needed = 1
while stats.poisson.pmf(0, target)**needed > alpha:
    needed += 1
assert needed == math.ceil(-math.log(alpha) / target)

# Wafer geometry in cm; inspected area also by radial integration.
wafer_radius = 15.0
edge_exclusion = 0.3
inspected_radius = wafer_radius - edge_exclusion
inspected_area = math.pi * inspected_radius**2
ring_sum = integrate.quad(lambda r: 2 * math.pi * r, 0, inspected_radius)[0]
assert abs(ring_sum - inspected_area) < 1e-8
area_fraction = inspected_area / (math.pi * wafer_radius**2)
density_bound = bound / inspected_area

# Capture efficiency: sum over particles present, all of them missed.
eta = 0.8
present_bound = bound / eta
present = np.arange(60)
all_missed = np.sum(stats.poisson.pmf(present, present_bound)
                    * (1 - eta)**present)
assert abs(all_missed**n_wafers - alpha) < 1e-12
full_face_bound = present_bound / area_fraction

# Known mean of false counts per wafer.
false_mean = 0.05
real_bound = bound - false_mean
solved_real = optimize.brentq(
    lambda x: (stats.poisson.pmf(0, x)
               * stats.poisson.pmf(0, false_mean))**n_wafers - alpha, 0, 2)
assert abs(solved_real - real_bound) < 1e-9

# Gamma variation of the mean: independent wafers, or one factor per lot.
shape = 4.0
relative_spread = stats.gamma.std(shape, scale=1 / shape)
independent_bound = shape * (alpha**(-1 / (shape * n_wafers)) - 1)
shared_bound = shape / n_wafers * (alpha**(-1 / shape) - 1)


def mixed_zero_probability(mean):
    """Zero-count probability averaged over the gamma factor."""
    return integrate.quad(
        lambda g: stats.gamma.pdf(g, shape, scale=1 / shape)
        * math.exp(-mean * g), 0, 15, epsabs=1e-11, limit=200)[0]


solved_independent = optimize.brentq(
    lambda x: mixed_zero_probability(x)**n_wafers - alpha, 0.01, 3)
solved_shared = optimize.brentq(
    lambda x: mixed_zero_probability(n_wafers * x) - alpha, 0.01, 3)
assert abs(solved_independent - independent_bound) < 1e-6
assert abs(solved_shared - shared_bound) < 1e-6
assert shared_bound > independent_bound > bound

two_sided_bound = -math.log(alpha / 2) / n_wafers
central_upper = optimize.brentq(
    lambda x: stats.poisson.cdf(0, n_wafers * x) - alpha / 2, 0.01, 3)
assert abs(central_upper - two_sided_bound) < 1e-9

print(f"wafers inspected: {n_wafers}")
print(f"allowed miss probability alpha: {alpha:.2f}")
print(f"-ln(alpha), bound on mean total: {-math.log(alpha):.4f} particles")
print(f"95% upper bound: {bound:.4f} particles per wafer")
print(f"rule of three, 3/N: {3 / n_wafers:.4f} particles per wafer")
for lam in (0.1, 0.2, 0.3, 0.5):
    chance = stats.poisson.pmf(0, lam)**n_wafers
    print(f"chance of ten clean wafers at mean {lam:.1f}: {chance:.4f}")
print(f"simulated inspections at the bound: {n_trials}")
print(f"simulated all-clean fraction: {clean_fraction:.4f}")
print(f"sampling standard error: {sampling_error:.4f}")
print(f"lowest coverage found: {lowest_coverage:.4f}")
print(f"zero-count bound lowered by 10%: {lowered[0]:.4f} per wafer")
print(f"coverage just above lowered bound: {lowered_coverage:.4f}")
print(f"central two-sided 95% upper end: {two_sided_bound:.4f} per wafer")
print(f"one-sided bound if total count is 1: {bounds[1]:.4f} per wafer")
print(f"flat-prior probability below bound: {flat_probability:.4f}")
print(f"bound with prior lam^(-1/2): {root_prior_bound:.4f} per wafer")
print(f"target mean for planning: {target:.1f} per wafer")
print(f"clean wafers needed for target: {needed}")
print(f"wafer diameter: {20 * wafer_radius:.0f} mm")
print(f"edge exclusion: {10 * edge_exclusion:.0f} mm")
print(f"inspected area per wafer: {inspected_area:.1f} cm2")
print(f"inspected area fraction: {area_fraction:.4f}")
print(f"upper bound on density: {density_bound:.3e} particles/cm2")
print(f"assumed capture efficiency: {eta:.2f}")
print(f"bound on particles present: {present_bound:.4f} per wafer")
print(f"same, extended to full face: {full_face_bound:.4f} per wafer")
print(f"assumed false-count mean: {false_mean:.2f} per wafer")
print(f"bound on real counted particles: {real_bound:.4f} per wafer")
print(f"gamma shape: {shape:.0f}")
print(f"relative spread of the mean: {100 * relative_spread:.0f} %")
print(f"bound, independent variation: {independent_bound:.4f} per wafer")
print(f"bound, variation shared by lot: {shared_bound:.4f} per wafer")
print(f"increase, independent: {100 * (independent_bound / bound - 1):.1f} %")
print(f"increase, shared by lot: {100 * (shared_bound / bound - 1):.1f} %")
print("finished without a failed check")
```

Printed output:

```
wafers inspected: 10
allowed miss probability alpha: 0.05
-ln(alpha), bound on mean total: 2.9957 particles
95% upper bound: 0.2996 particles per wafer
rule of three, 3/N: 0.3000 particles per wafer
chance of ten clean wafers at mean 0.1: 0.3679
chance of ten clean wafers at mean 0.2: 0.1353
chance of ten clean wafers at mean 0.3: 0.0498
chance of ten clean wafers at mean 0.5: 0.0067
simulated inspections at the bound: 200000
simulated all-clean fraction: 0.0507
sampling standard error: 0.0005
lowest coverage found: 0.9500
zero-count bound lowered by 10%: 0.2696 per wafer
coverage just above lowered bound: 0.9325
central two-sided 95% upper end: 0.3689 per wafer
one-sided bound if total count is 1: 0.4744 per wafer
flat-prior probability below bound: 0.9500
bound with prior lam^(-1/2): 0.1921 per wafer
target mean for planning: 0.1 per wafer
clean wafers needed for target: 30
wafer diameter: 300 mm
edge exclusion: 3 mm
inspected area per wafer: 678.9 cm2
inspected area fraction: 0.9604
upper bound on density: 4.413e-04 particles/cm2
assumed capture efficiency: 0.80
bound on particles present: 0.3745 per wafer
same, extended to full face: 0.3899 per wafer
assumed false-count mean: 0.05 per wafer
bound on real counted particles: 0.2496 per wafer
gamma shape: 4
relative spread of the mean: 50 %
bound, independent variation: 0.3111 per wafer
bound, variation shared by lot: 0.4459 per wafer
increase, independent: 3.8 %
increase, shared by lot: 48.8 %
finished without a failed check
```
